\section*{Averaging Clausius–Mossotti factors in a phase-separated silicate}

\section{The rule and its hidden field}

\textbf{Q:} I have a hafnium silicate film that has separated into equal volumes of silica, permittivity 3.9, and hafnia, about 20. Polarizabilities add, so I average the Clausius--Mossotti factors by volume:
\begin{equation}
L(\epsilon)=\frac{\epsilon-1}{\epsilon+2},\qquad
\tfrac12(0.4915+0.8636)=0.6776 .
\end{equation}
Inverting, $\epsilon=(1+2L)/(1-L)=7.3$. What could be wrong with that? Separation creates no dipoles and destroys none.

\textbf{A:} The number of dipoles is unchanged, but the field on each one is not. Write out your rule in atomic units, where $\epsilon=1+4\pi P/E$. Let species $i$ have polarizability $\alpha_i$ and $n_i$ dipoles per unit total volume. If every dipole feels the Lorentz field $E+4\pi P/3$, then, since $4\pi P=(\epsilon-1)E$,
\begin{equation}
E_{\rm loc}=\frac{\epsilon+2}{3}E,\qquad
\frac{\epsilon-1}{4\pi}E=\sum_i n_i\alpha_i\,\frac{\epsilon+2}{3}E
\;\Rightarrow\; L(\epsilon)=\frac{4\pi}{3}\sum_i n_i\alpha_i .
\end{equation}
With unchanged polarizabilities and additive volumes, $n_i$ is the volume fraction $f_i$ times the density in pure phase $i$, and the right side becomes $\sum_i f_iL(\epsilon_i)$. The step that matters is the common $E_{\rm loc}$.

\textbf{Q:} And in separated domains?

\textbf{A:} A domain much larger than an atom has its own macroscopic field $E_i$ and its own polarization, so its dipoles feel $(\epsilon_i+2)E_i/3$. Your rule makes these equal for both phases, which requires $E_1/E_2=(\epsilon_2+2)/(\epsilon_1+2)=22/5.9=3.7$. That is the ratio for isolated spheres in vacuum, where the inner field is $3E_{\rm vac}/(\epsilon_i+2)$. Your film contains no vacuum between its domains.

\section{Replacing the vacuum}

\textbf{Q:} Then put a different medium between the spheres. Does the answer depend much on it?

\textbf{A:} Let its permittivity be $c$, and call the resulting average $F(c)$:
\begin{equation}
\frac{F-c}{F+2c}=\sum_i f_i\frac{\epsilon_i-c}{\epsilon_i+2c}.
\end{equation}
Each fraction equals $1-3c/(\epsilon+2c)$. The ones cancel because $f_1+f_2=1$, leaving
\begin{equation}
F=\Big(\sum_i\frac{f_i}{\epsilon_i+2c}\Big)^{-1}-2c
=\frac{(\epsilon_1+2c)(\epsilon_2+2c)}{m'+2c}-2c
=\frac{\epsilon_1\epsilon_2+2cm}{m'+2c},
\end{equation}
where $m=f_1\epsilon_1+f_2\epsilon_2$, $m'=f_1\epsilon_2+f_2\epsilon_1$, and the last step uses $m+m'=\epsilon_1+\epsilon_2$. Let $\Delta=\epsilon_2-\epsilon_1>0$. Expanding gives $mm'-\epsilon_1\epsilon_2=f_1f_2\Delta^2$, so
\begin{equation}
F(c)=m-\frac{f_1f_2\Delta^2}{m'+2c},\qquad
\frac{dF}{dc}=\frac{2f_1f_2\Delta^2}{(m'+2c)^2}>0 .
\label{F}
\end{equation}
For your film $m=m'=11.95$ and $f_1f_2\Delta^2=16.1^2/4=64.80$. Hence
\begin{align}
F(0)&=11.95-64.80/11.95=6.53,\\
F(1)&=11.95-64.80/13.95=7.30,\\
F(3.9)&=11.95-64.80/19.75=8.67,\\
F(20)&=11.95-64.80/51.95=10.70 .
\end{align}
The first is the value for layers in series, the second is yours, and $c\to\infty$ gives 11.95, the value for layers in parallel.

\textbf{Q:} So there is a family of estimates. Why should I prefer 8.67 to 7.30?

\textbf{A:} Because $F(\epsilon_1)$ is more than an estimate. It is a lower bound for an isotropic composite, the Hashin--Shtrikman minimum. Once that is proved, \eqref{F} places your value below it for every pair of phases with $1<\epsilon_1<\epsilon_2$ and both present.

\section{Proof of the minimum}

\textbf{Q:} I would want that proof without assuming spheres.

\textbf{A:} Take a large periodic cell with local, linear, lossless phases. Angle brackets denote the cell average. The field is $\mathbf E=\mathbf E_0+\mathbf g$, where $\mathbf g$ is a gradient of zero mean. For the true field, $\mathbf D=\epsilon\mathbf E$ has no divergence, so integration by parts gives $\langle\mathbf D\cdot\mathbf h\rangle=0$ for any periodic gradient $\mathbf h$. Therefore
\begin{equation}
\langle\epsilon(\mathbf E+\mathbf h)^2\rangle
=\langle\epsilon E^2\rangle+\langle\epsilon h^2\rangle,
\qquad
\langle\epsilon E^2\rangle=\langle\mathbf D\rangle\cdot\mathbf E_0
=\mathbf E_0\cdot\boldsymbol\epsilon^*\mathbf E_0 .
\end{equation}
The true field minimizes the energy, and the minimum defines the effective tensor $\boldsymbol\epsilon^*$.

Now compare with a uniform medium $\epsilon_1$. Choose a vector field $\mathbf p$ that vanishes in phase 1. In phase 2,
\begin{equation}
\Delta\Big(\mathbf E-\frac{\mathbf p}{\Delta}\Big)^2\ge0
\;\Rightarrow\;
\Delta E^2\ge 2\mathbf p\cdot\mathbf E-\frac{p^2}{\Delta}.
\label{square}
\end{equation}
Let $\chi$ be 1 in phase 2 and 0 in phase 1, and set $\mathbf p=P\chi\,\hat{\mathbf x}_i$ with $\mathbf E_0=\hat{\mathbf x}_i$. Adding $\epsilon_1\langle E^2\rangle$ to the average of \eqref{square} gives
\begin{equation}
\epsilon^*_{ii}\ge\epsilon_1+2f_2P-\frac{f_2P^2}{\Delta}
+\epsilon_1\langle g^2\rangle+2P\langle\chi g_i\rangle .
\end{equation}

\textbf{Q:} But you do not know $\mathbf g$.

\textbf{A:} I take the gradient that makes the right side smallest, so the inequality survives. A gradient has Fourier components $\mathbf g_k=\hat{\mathbf k}\,g_k$. Each $\mathbf k\ne0$ contributes $\epsilon_1|g_k|^2+2P\hat k_i\,{\rm Re}(\chi_k^*g_k)$, which is smallest at $g_k=-P\hat k_i\chi_k/\epsilon_1$, with value $-P^2\hat k_i^2|\chi_k|^2/\epsilon_1$. Parseval's relation gives
\begin{equation}
\sum_{k\ne0}|\chi_k|^2=\langle\chi^2\rangle-\langle\chi\rangle^2=f_2-f_2^2=f_1f_2 .
\end{equation}
Define $a_i=\sum_{k\ne0}\hat k_i^2|\chi_k|^2/(f_1f_2)$, so that $a_x+a_y+a_z=1$. Then
\begin{equation}
\epsilon^*_{ii}\ge\epsilon_1+2f_2P-f_2P^2\Big(\frac1\Delta+\frac{f_1a_i}{\epsilon_1}\Big).
\label{axis}
\end{equation}
Average over the three axes with the same $P$, which replaces $a_i$ by $1/3$. The right side is largest when $P$ is the inverse of the bracket:
\begin{equation}
\frac{{\rm tr}\,\boldsymbol\epsilon^*}{3}\ge
\epsilon_1+\frac{f_2}{1/\Delta+f_1/(3\epsilon_1)}
=\epsilon_1+\frac{3\epsilon_1f_2\Delta}{3\epsilon_1+f_1\Delta}=F(\epsilon_1).
\label{HS}
\end{equation}
The last equality follows from \eqref{F} with $m=\epsilon_1+f_2\Delta$ and $m'=\epsilon_1+f_1\Delta$. In numbers, $3.9+0.5/(0.0621+0.0427)=8.67$. For an isotropic composite the trace average is the permittivity itself.

\textbf{Q:} Could a better proof raise the minimum further?

\textbf{A:} Not with the volume fractions alone. Take a hafnia core inside a silica shell of outer radius 1, with core volume fraction $f_2$. Let the potential be $-Ar\cos\theta$ in the core, $-(Br+C/r^2)\cos\theta$ in the shell and $-r\cos\theta$ outside, in a medium $\epsilon$. Continuity of the potential and of the normal displacement requires
\begin{align}
A&=B+C/f_2, & \epsilon_2A&=\epsilon_1(B-2C/f_2),\\
1&=B+C, & \epsilon&=\epsilon_1(B-2C).
\end{align}
The first line gives $C=-f_2\beta B$ with $\beta=\Delta/(\epsilon_2+2\epsilon_1)$. Dividing the two equations of the second line,
\begin{equation}
\epsilon=\epsilon_1\frac{1+2f_2\beta}{1-f_2\beta}
\;\Rightarrow\;
\frac{\epsilon-\epsilon_1}{\epsilon+2\epsilon_1}=f_2\beta .
\end{equation}
This is the average with $c=\epsilon_1$, so $\epsilon=F(\epsilon_1)$. Such a sphere leaves the outside field undisturbed. Filling space with scaled copies, down to vanishing size, therefore attains the minimum.

For the maximum, compare with $\epsilon_2$ and let $\mathbf p$ live in phase 1. The square changes sign, and the trial gradient now gives an upper bound on the true energy. The result is $\epsilon_2-f_1/[1/\Delta-f_2/(3\epsilon_2)]=F(\epsilon_2)=10.70$.

\section{Counting the same dipoles again}

\textbf{Q:} I accept the continuum result, but my argument was atomic. If I move the same dipoles around, where does the extra response come from?

\textbf{A:} Put them on a body-centred cubic lattice and hold the mean field $\mathbf E$ fixed. If the lattice is stable, the dipoles maximize
\begin{equation}
W=2\mathbf E\cdot\sum_i\mathbf p_i-\sum_i\frac{p_i^2}{\alpha_i}
+\sum_{ij}\mathbf p_i\cdot T_{ij}\mathbf p_j ,
\end{equation}
where $T_{ij}\mathbf p_j$ is the field of dipole $j$ and its periodic images at site $i$, without the self-field. Setting the derivative to zero gives $\mathbf p_i=\alpha_i(\mathbf E+\sum_jT_{ij}\mathbf p_j)$. At the maximum $W=\mathbf E\cdot\sum_i\mathbf p_i=VE^2(\epsilon-1)/4\pi$, with $V$ the cell volume.

Try one common dipole per species, parallel to $\mathbf E$, and average over the three axes. Away from its own site a bare dipole's field tensor has zero trace. Fixing the mean field adds a uniform term of trace $4\pi/V$. Every pair then contributes $4\pi p_ip_j/(3V)$, wherever its members sit. The trial $W$ depends only on the numbers of dipoles, and maximizing it gives each dipole the field $E+4\pi P/3$. That is your average.

\textbf{Q:} So my value is the response before the dipoles adjust to their surroundings?

\textbf{A:} Yes, and adjustment can only raise the axis-averaged response. In a CsCl-type arrangement nothing is left to adjust, because cubic symmetry makes all local fields equal. The numerical solution there gives 7.305. Regrouping the same dipoles into alternating cubic blocks gives 8.17, 8.71, 9.07 and 9.33 for edges of 2, 4, 8 and 16 lattice cells. With a rough cell of 0.4 nm these edges are 0.8, 1.6, 3.2 and 6.4 nm. The smallest blocks fall below 8.67, so in this dipole model the continuum minimum does not hold for domains only two cells wide. The sequence is still rising at 6.4 nm; I suspect the dipoles near interfaces, which lack bulk surroundings, but the series alone does not prove it.

\section{What it does to the film}

\textbf{Q:} My film is 6 nm thick and its domains are about 2 nm wide. What should I use?

\textbf{A:} For an isotropic continuum, the range 8.67 to 10.70; a single value needs a structure. I solved the field equation for a random pattern of two interpenetrating phases with 2 nm domains, meaning half the dominant wavelength. The mean over the axes is 9.85 on the finer of two grids and 9.68 on the coarser, and extrapolating in the grid spacing puts the converged value at about 10.0. I keep 9.85 below; with 10.01 the equivalent thickness, inferred fraction and interfacial oxide derived from it would be 2.34 nm, 0.695 and 1.42 nm instead of 2.38 nm, 0.686 and 1.37 nm. The sample is slightly anisotropic, with values from 9.6 to 10.2.

At fixed thickness the equivalent oxide thickness is
\begin{equation}
t_{\rm eq}=\frac{3.9\times6\ {\rm nm}}{\epsilon}
=3.20,\;2.70,\;2.38\ {\rm nm}
\end{equation}
for your rule, the minimum and this structure. Used backwards, your rule misreads composition: $L(9.85)=0.747$ gives a hafnia fraction of $(0.747-0.4915)/(0.8636-0.4915)=0.69$ instead of 0.50.

\textbf{Q:} With only three domains across the film, is an isotropic bulk value meaningful?

\textbf{A:} Only roughly. Two 6 nm slices of the pattern, solved between metal plates on the finer grid, give 9.5 and 10.2 at hafnia fractions of 0.48 and 0.52; like the 9.85, these values are probably slightly low. Your rule gives 7.1 and 7.5 for those fractions. The small size of the domains on the atomic scale may matter more: in the dipole model, the blocks of 1.6 and 3.2 nm lie 0.6 and 0.3 below those of 6.4 nm, which are themselves still below their large-block limit. A similar reduction in the random pattern would lower its value by at least several tenths. The dipole lattice is not the atomic structure of silica or hafnia, however, so the size of the effect in your film remains open.

\textbf{Q:} Suppose I measure 7.3 anyway. Does that vindicate the average?

\textbf{A:} No, because other structures give the same number. One is anisotropy. In fine lamellae whose normal is tilted by $\theta$ from the film normal, the component across the film is $6.53\cos^2\theta+11.95\sin^2\theta$, which equals 7.3 at about $22^\circ$. The bound is not violated, since it concerns the trace.

Another is an interfacial oxide. Keep the total at 6 nm, with $t$ nm of silica in series with the random structure:
\begin{equation}
\frac{6}{7.305}=\frac{6-t}{9.848}+\frac{t}{3.9}
\;\Rightarrow\;
t=\frac{0.8214-0.6093}{0.2564-0.1015}=1.37 .
\end{equation}
A measured 7.3 needs the interface thickness, the composition and the morphology before it says anything about mixing.

\textbf{Q:} How close is this model to a real gate stack?

\textbf{A:} The permittivities are rough typical values, while 6 nm is thick for the gate of a scaled transistor. Hafnia's value depends on its crystal phase: with 16 your rule gives 6.9 against a minimum of 7.9, and with 25 it gives 7.7 against 9.4. At 1 V the mean field is 1.67 MV/cm, shared as 2.1 in silica and 1.2 in hafnia. Their ratio is below 2, not the 3.7 your rule needs. In this voxel model 99.9\% of the silica lies below about 5 MV/cm and 99.9\% of the hafnia below about 3, against rough breakdown fields of 10 and 4. The highest single-voxel fields are larger and depend on the grid; in hafnia they are 3.1 and 4.7 MV/cm with 40 and 80 points per edge, so the margin against breakdown there is not established.

The phases were also assumed lossless. A trap-free leakage estimate with hafnia across the whole film, a rough 1.5 eV barrier, a tunnelling mass of 0.15 electron masses and the free-electron mass in the supply prefactor gives a conductance of 0.6\% of the capacitive admittance at 1 MHz and 300 K, and 0.7\% at 400 K. With the same leakage at 10 kHz the 300 K ratio would be 57\%, and the shunt conductance could no longer be neglected. These figures are only as good as their rough inputs. At 1 MHz and 300 K, using the tunnelling mass in the prefactor gives 0.09\%, tunnelling masses of 0.10 and 0.20 give 50\% and 0.014\%, and barriers of 1.3 and 2.0 eV give 8\% and 0.003\%. The frequency at which losses matter in your film has to be measured. Conduction through traps, which can be important in real films, would add to the leakage. An interfacial oxide also has to be measured separately, since 1.37 nm of it is enough to take the apparent permittivity from 9.8 down to 7.3.

\textbf{Q:} Is there a limit in which my rule becomes harmless?

\textbf{A:} Yes, weak contrast: by \eqref{F}, all members of the family, from series to parallel layers, agree to first order in $\Delta$. The limit $\epsilon_1\to1$ helps less. Your average then coincides with the minimum, so it is exact for the coated spheres, but it can still be too low for other structures. A small hafnia fraction is not enough. Expanding \eqref{F} to first order in $f_2$,
\begin{equation}
F(c)-\epsilon_1\simeq f_2\,\Delta\,\frac{\epsilon_1+2c}{\epsilon_2+2c},
\end{equation}
so the increment is $4.3f_2$ for $c=1$ and $6.8f_2$ for $c=3.9$. Even for dilute hafnia spheres in silica, your rule misses over a third of the increase. A cubic lattice of spheres at $f_2=0.201$ shows the same thing: the voxel field solution gives 5.441 against a minimum of 5.444, the small deficit being grid error, while your average gives 4.92. The numerical output lists these values together.

\section*{Numbers as computed}
\begin{verbatim}
input permittivities silica, hafnia: 3.9, 20.0 (relative)
hafnia volume fraction: 0.5
CM factors silica, hafnia: 0.4915, 0.8636
mean CM factor: 0.6776
series value: 6.527
CM volume average: 7.305
HS minimum, maximum: 8.669, 10.703
parallel value: 11.950
sphere lattice, hafnia fraction: 0.2012
  solved, HS minimum, CM: 5.441, 5.444, 4.919
random structure: box 12.0 nm, domain width 2.0 nm
  e along x, y, z: 9.711, 10.188, 9.645
  weights a_x, a_y, a_z: 0.348, 0.283, 0.369
  mean e on 64^3, 32^3 voxels: 9.848, 9.684
dipoles, pure silica, pure hafnia: 3.9000, 20.0000
dipoles, CsCl-type mixing: 7.3047
dipoles, block edge 2 cells = 0.8 nm: e = 8.167
dipoles, block edge 4 cells = 1.6 nm: e = 8.705
dipoles, block edge 8 cells = 3.2 nm: e = 9.067
dipoles, block edge 16 cells = 6.4 nm: e = 9.327
film: 6.0 nm, 1.0 V, 1 MHz, mean field 1.67 MV/cm
CM: EOT 3.203 nm, C 1.078 uF/cm2
HS minimum: EOT 2.699 nm, C 1.279 uF/cm2
random structure: EOT 2.376 nm, C 1.453 uF/cm2
HS maximum: EOT 2.186 nm, C 1.579 uF/cm2
hafnia fraction CM infers from random structure: 0.686
film sample 1: fraction 0.479, e 9.546, CM 7.088
film sample 2: fraction 0.521, e 10.220, CM 7.532
interfacial oxide making 6 nm stack look like CM: 1.37 nm
hafnia e = 16: CM 6.887, HS minimum 7.888
hafnia e = 25: CM 7.684, HS minimum 9.448
mean field in silica, hafnia: 2.13, 1.20 MV/cm
99.9% field in silica, hafnia: 4.71, 2.70 MV/cm
rough breakdown silica, hafnia: 10, 4 MV/cm
leakage model: barrier 1.5 eV, mass 0.15 electron masses
leakage at 300 K, 400 K: 8.43e-03, 9.65e-03 A/cm2
conductance/(omega C) at 300 K, 400 K: 5.70e-03, 6.65e-03
\end{verbatim}
